# Reversing All Scalar Couplings: What NMR Spectra Reveal About Signs

Anyone fitting a strongly coupled NMR spectrum must decide which signs of the scalar couplings to try. With $n$ couplings there are $2^n$ sign patterns. If reversing every sign leaves the calculated spectrum unchanged, half of them can be dropped without loss, and one sign may be fixed by choice. The fit then cannot say whether that choice was right.

## The system and the claim

Energies are divided by Planck's constant and given in Hz. In the rotating frame, spins in an isotropic liquid have

$$H(J)=\sum_i \nu_i I_{iz}+\sum_{i<j}J_{ij}\,\mathbf I_i\cdot\mathbf I_j+H_{\rm rf}(t).$$

The pulse term $H_{\rm rf}$ is linear in $I_{ix}$ and $I_{iy}$. Between different nuclear species $\mathbf I_i\cdot\mathbf I_j$ is replaced by $I_{iz}I_{jz}$, which changes nothing below. Dipolar and quadrupolar terms average to zero, and relaxation enters as one common decay factor.

At high temperature the initial state is, apart from normalization, $1+\sum_i a_iI_{iz}$ with small $a_i$. The identity gives no signal, so we may take $\rho_0=\sum_i a_iI_{iz}$. Magnetization is detected.

The claim is that the signals for $\{J_{ij}\}$ and $\{-J_{ij}\}$ are identical. It is proved first for every pulse sequence, then again, line by line, for the ordinary spectrum.

## First derivation: time reversal

Let $K$ be complex conjugation in the Zeeman basis. There $I_x$ and $I_z$ are real and $I_y$ is imaginary, so $K$ reverses $I_y$ alone. A rotation of all spins by $\pi$ about $y$ reverses $I_x$ and $I_z$. The product $T=R_y(\pi)K$ therefore gives

$$T\,\mathbf I_i\,T^{-1}=-\mathbf I_i ,\qquad T\,i\,T^{-1}=-i .$$

Write $H(J)=L+B(J)$, where $L$ holds the shifts and pulses and $B$ the couplings. Linear terms change sign and products of two spin operators do not. Since $B(-J)=-B(J)$,

$$TH(J)T^{-1}=-L+B(J)=-[L+B(-J)]=-H(-J).$$

For an interval $t$ short enough for $H$ to be constant, $U(J)=e^{-2\pi iH(J)t}$. Moving $T$ through the exponential reverses both $i$ and the Hamiltonian:

$$TU(J)T^{-1}=e^{+2\pi i\,[TH(J)T^{-1}]\,t}=e^{-2\pi iH(-J)t}=U(-J).$$

The relation holds for each interval and hence for their ordered product. From here $U$ denotes the whole sequence.

The initial state is odd, $T^{-1}\rho_0T=-\rho_0$, so the final state with reversed couplings is

$$\rho'=U(-J)\rho_0U(-J)^\dagger=TU\,(T^{-1}\rho_0T)\,U^\dagger T^{-1}=-T\rho T^{-1},$$

with $\rho=U(J)\rho_0U(J)^\dagger$. Let $O$ be a component of the magnetization. It is also odd, so $OT=-TO$ and

$$\mathrm{Tr}(O\rho')=-\mathrm{Tr}(OT\rho T^{-1})=\mathrm{Tr}(TO\rho T^{-1})=[\mathrm{Tr}(O\rho)]^*=\mathrm{Tr}(O\rho).$$

The third equality holds because $K$ conjugates every matrix element and the rotation preserves the trace. The last holds because the expectation value of a Hermitian operator is real. Both transverse components are thus unchanged, and so is the complex signal built from them.

This was tested on three spins, one of them with spin 1, under a random sequence of pulses. Reversing all couplings changed no spin component by as much as $10^{-10}$; reversing one coupling changed some component by 1.285.

## Second derivation: a map between spectral lines

Now consider one $90^\circ$ pulse on spins of one species, with equal initial polarizations and equal detection. Let $F_\alpha=\sum_iI_{i\alpha}$ and $F_\pm=F_x\pm iF_y$. A pulse along $x$ turns $F_z$ into $-F_y=(F_--F_+)/2i$. Free evolution conserves $F_z$, so detection with $F_+$ selects the $F_-$ part. Apart from a constant, the signal is

$$s(t)=\mathrm{Tr}(F_+UF_-U^\dagger)=\sum_{a,b}|\langle a|F_+|b\rangle|^2e^{2\pi i(E_a-E_b)t},$$

where $H(J)|a\rangle=E_a|a\rangle$. Each line has frequency $E_a-E_b$ and weight $|\langle a|F_+|b\rangle|^2$.

Let $R$ rotate all spins by $\pi$ about $x$. It reverses $I_y$ and $I_z$, keeps $I_x$, and leaves the scalar products unchanged. Without pulses, $RH(J)R^{-1}=-H(-J)$, so

$$H(-J)\,R|a\rangle=-RH(J)|a\rangle=-E_a\,R|a\rangle .$$

Reversing the couplings turns the level diagram upside down. The line $b\to a$ corresponds to the line $Ra\to Rb$, whose frequency is

$$(-E_b)-(-E_a)=E_a-E_b .$$

Because $R^{-1}F_+R=F_-$, its matrix element is

$$\langle b|R^{-1}F_+R|a\rangle=\langle b|F_-|a\rangle=\langle a|F_+|b\rangle^* .$$

Frequency and weight both agree. The map is one-to-one, so the spectra coincide.

## What each derivation assumes

Both assume an initial state linear in the spins (for the first, any state odd under $T$ would do) and a Hamiltonian whose only bilinear terms are the reversed couplings. They differ in the rest.

The second uses an ordinary rotation and shows which line replaces which, but it is restricted to free evolution. A rotation has determinant $+1$, while reversing all three spin components has determinant $-1$. No rotation can therefore reverse the shifts together with pulses of both phases; the antiunitary operator $T$ can.

The second derivation also used equal preparation and detection. With unequal real weights $p_i$ and $d_i$, put $P_\pm=\sum_ip_iI_{i\pm}$ and $D_\pm=\sum_id_iI_{i\pm}$. The amplitude $\langle a|D_+|b\rangle\langle b|P_-|a\rangle$ is mapped to its complex conjugate. The free Hamiltonian is a real symmetric matrix, so its eigenvectors can be chosen real and the amplitude is real. The proof survives, but it now relies on the reality that $K$ supplied in the first.

The first derivation covers double resonance and multipulse experiments too. Under the stated assumptions, these can reveal relative signs but never the absolute ones.

## Where relative signs disappear

If all couplings are much smaller than the shift differences, each $\mathbf I_i\cdot\mathbf I_j$ may be replaced by $I_{iz}I_{jz}$. Spin A then has equally weighted lines at $\nu_A+\sum_jJ_{Aj}m_j$. Reversing one $J_{Aj}$ has the same effect as relabelling $m_j\to-m_j$. For three spins A, M and X,

$$s_A=e^{2\pi i\nu_At}\sum_{m_M,m_X}e^{2\pi i(J_{AM}m_M+J_{AX}m_X)t}=4e^{2\pi i\nu_At}\cos(\pi J_{AM}t)\cos(\pi J_{AX}t).$$

Each cosine is even, so even relative signs are lost.

The first corrections do not restore them. For spins ½, the transverse coupling joins $|\!\uparrow_i\downarrow_j\rangle$ to $|\!\downarrow_i\uparrow_j\rangle$ with matrix element $J_{ij}/2$. With $\delta_{ij}=\nu_i-\nu_j$, the second-order energy is

$$E^{(2)}=\sum_{i<j}\frac{J_{ij}^2}{4\delta_{ij}}(m_i-m_j),$$

which contains no signs. For weights, take the line of $i$ with $m_j=+\tfrac12$. Its lower state acquires an admixture $-J_{ij}/2\delta_{ij}$, so the weight becomes $(1-J_{ij}/2\delta_{ij})^2\approx1-J_{ij}/\delta_{ij}$. For $m_j=-\tfrac12$ the upper state is mixed instead and the sign is opposite. Together, the weight is $1-\sum_j2m_jJ_{ij}/\delta_{ij}$, and relabelling $m_j$ again removes each sign.

Combination lines, in which three spins flip, have no first-order amplitude because the admixtures in the upper and lower states cancel. Sign information can thus begin no earlier than the inverse square of the shift differences.

The numerical case has shifts 0, 10 and 22 Hz and $|J_{AB}|,|J_{AC}|,|J_{BC}|=7,4,6$ Hz. The measure of change is the rms difference of the signal at 2000 random times within the first second, divided by the initial signal. Reversing $J_{AC}$ alone gives 0.387. With shifts 20 times larger the change is $3.38\times10^{-3}$, and with shifts 200 times larger $3.30\times10^{-5}$. The ratio of the last two, 102.5, agrees with the 100 expected from an inverse square, since the random choice of times leaves an uncertainty of a few per cent.

## Where second-order spectra show them

At the original shifts the eight sign patterns form four pairs, each pair related by total reversal. Both $+++$ and $---$, in the order AB, AC, BC, have their strongest line at 9.907 Hz with weight 2.239. For $+-+$ and $-+-$ it lies at 9.767 Hz with weight 1.678. The four classes give different spectra at these shifts and coupling sizes. A fit also adjusts shifts and sizes, which can reduce the differences, so whether it distinguishes the classes depends on noise and line width.

Strong coupling does not guarantee four different spectra. Suppose A and B are strongly coupled, but X is far away and enters through $I_{iz}X_z$. For fixed $m=m_X$, A and B have effective shifts $\nu_A+mJ_{AX}$ and $\nu_B+mJ_{BX}$, with mean and difference

$$c_m=\frac{\nu_A+\nu_B}{2}+\frac m2(J_{AX}+J_{BX}),\qquad \delta_m=\nu_A-\nu_B+m(J_{AX}-J_{BX}).$$

Write $J=J_{AB}$. Apart from the constant $m\nu_X$, the states $\alpha\alpha$ and $\beta\beta$ have energies $\pm c_m+J/4$. In the basis $\alpha\beta,\beta\alpha$ the remaining block is

$$-\frac J4+\frac12\begin{pmatrix}\delta_m&J\\J&-\delta_m\end{pmatrix},$$

with energies $-J/4\pm D_m/2$ and $D_m=\sqrt{\delta_m^2+J^2}$. The upper state is $\cos\theta\,|\alpha\beta\rangle+\sin\theta\,|\beta\alpha\rangle$ with $\sin2\theta=J/D_m$. Both its transitions have weight $(\cos\theta+\sin\theta)^2=1+J/D_m$; those of the lower state have $1-J/D_m$. Subtracting energies gives

$$\begin{aligned}
f&=c_m\pm\tfrac12(J-D_m), &&\text{weight }1+J/D_m,\\
f&=c_m\pm\tfrac12(J+D_m), &&\text{weight }1-J/D_m.
\end{aligned}$$

Take $\nu_A=10$, $\nu_B=0$, $J_{AB}=8$, $J_{AX}=9$ and $J_{BX}=3$ Hz. For $m=+\tfrac12$, $c_m=5+3=8$ Hz, $\delta_m=10+3=13$ Hz and $D_m=\sqrt{169+64}=15.264$ Hz. The inner lines lie at $8\pm3.632$ Hz, that is 4.368 and 11.632 Hz, with weight $1+8/15.264=1.524$. With $J_{BX}=-3$ Hz instead, $c_m=6.5$ Hz and $\delta_m=16$ Hz, and the inner lines move to 1.556 and 11.444 Hz. At fixed shifts and coupling sizes, the relative sign of $J_{AX}$ and $J_{BX}$ changes the AB lines because it decides which combination shifts the centre and which changes the separation.

If shifts and sizes are unknown, the AB lines alone do not settle this sign, because they depend on $\delta_m$ only through $|\delta_m|$. The values $\nu_A=6.5$, $\nu_B=3.5$, $J_{AX}=16$ and $J_{BX}=-4$ Hz give the same $c_m$ and $|\delta_m|$ as the first example, and so the same AB lines. The X lines also have the same frequencies, at $\pm2.317$, $\pm6$ and $\pm12.947$ Hz from $\nu_X$, because these depend only on $J_{AX}+J_{BX}$ and the two $D_m$. Only their weights differ: 0.978 against 0.417 for the innermost pair and 0.022 against 0.583 for the outermost. The X intensities must therefore be included in the fit.

The sign of $J_{AB}$ is not visible. Reversing it exchanges the two rows of the line formula, so the AB part is unchanged. For the X part, let $H_\pm$ be the AB Hamiltonians for $m=\pm\tfrac12$, without the X shift. The X signal is

$$s_X=e^{2\pi i\nu_Xt}\,\mathrm{Tr}_{AB}\!\left(e^{-2\pi iH_-t}e^{2\pi iH_+t}\right).$$

Reversing $J_{AX}$ and $J_{BX}$ together exchanges $H_+$ and $H_-$, which conjugates the trace. But the trace is real. The states $\alpha\alpha$ and $\beta\beta$ contribute conjugate phases. In the middle block the common energy $-J/4$ cancels, leaving a $2\times2$ unitary matrix of determinant 1, whose eigenvalues $e^{\pm i\varphi}$ have a real sum. Reversing both X couplings thus leaves the X part unchanged. Combined with reversal of all three couplings, this means that reversing $J_{AB}$ alone leaves it unchanged as well.

## Double resonance and two-pulse correlation

Weakly coupled spins reveal relative signs when an experiment links lines of two spins that belong to the same state of a third. Let A be observed while M is irradiated with amplitude $\nu_1$ at frequency $\nu_{\rm rf}$. For fixed $m_A$ and $m_X$, M has

$$H_M=(\Delta+J_{AM}m_A)M_z+\nu_1M_x,\qquad \Delta=\nu_M+J_{MX}m_X-\nu_{\rm rf}.$$

Its energies are $\pm\omega_\pm/2$, where the index on $\omega$ is the sign of $m_A$ and $\omega_\pm=\sqrt{(\Delta\pm J_{AM}/2)^2+\nu_1^2}$. When A flips, the axis of the field acting on M turns by an angle $\chi$. Transitions in which M keeps its direction along that axis have weight proportional to $\cos^2(\chi/2)$ and form a doublet of splitting $|\omega_+-\omega_-|$ around $\nu_A+J_{AX}m_X$. The others have weight $\sin^2(\chi/2)$ and lie at $\pm(\omega_++\omega_-)/2$ from that centre.

Choose $J_{AM}=4$, $J_{AX}=10$, $J_{MX}=80$ and $\nu_1=15$ Hz, with irradiation 40 Hz above $\nu_M$. For $m_X=+\tfrac12$, $\Delta=0$, so $\omega_+=\omega_-$ and the A doublet at $+5$ Hz collapses. For $m_X=-\tfrac12$, $\Delta=-80$ Hz and the splitting is $|\sqrt{78^2+15^2}-\sqrt{82^2+15^2}|=3.93$ Hz. If $J_{MX}=-80$ Hz, the collapse moves to the half at $-5$ Hz. The experiment measures the sign of $J_{AX}J_{MX}$, which total reversal leaves alone.

Double resonance is not the only such method. Consider a $90^\circ$ pulse, a delay $t_1$, a pulse of angle $\beta$, and detection after $t_2$, with both pulses along $x$. Follow polarization that starts on A and is detected on M. With $\theta=2\pi\nu_At_1$, $\kappa=\pi J_{AM}t_1$ and $\xi=\pi J_{AX}t_1$, the first delay gives

$$-A_y\cos\Phi+A_x\sin\Phi,\qquad \Phi=\theta+2M_z\kappa+2X_z\xi .$$

The second pulse leaves $A_x$ transverse, and a transverse A spin cannot accompany a detectable M signal. The useful part of $-A_y\cos\Phi$ is odd in $M_z$:

$$A_y(2M_z)\sin\kappa\,[\sin\theta\cos\xi+2X_z\cos\theta\sin\xi].$$

The mixing pulse supplies $A_y\to A_z\sin\beta$, $M_z\to-M_y\sin\beta$ and $X_z\to X_z\cos\beta$, so the detectable part is

$$-2A_zM_y\sin^2\!\beta\,\sin\kappa\,[\sin\theta\cos\xi+2X_z\cos\beta\cos\theta\sin\xi].$$

During $t_2$, $M_y$ contributes $\tfrac i2e^{i\Psi}$ to the trace with $M_+$, where $\Psi=\psi+2A_z\kappa'+2X_z\xi'$, $\psi=2\pi\nu_Mt_2$, $\kappa'=\pi J_{AM}t_2$ and $\xi'=\pi J_{MX}t_2$. Summing over the states of A and X turns the factor $2A_z$ into $4i\sin\kappa'\cos\xi'$ and the factor $(2A_z)(2X_z)$ into $-4\sin\kappa'\sin\xi'$, each times $e^{i\psi}$. Hence

$$S_{A\to M}=2e^{i\psi}\sin^2\!\beta\,\sin\kappa\sin\kappa'\,[\sin\theta\cos\xi\cos\xi'+i\cos\beta\cos\theta\sin\xi\sin\xi'].$$

The last term changes sign with $J_{AX}J_{MX}$. It vanishes at $\beta=90^\circ$ and survives at $45^\circ$. For the full signal of all three spins, reversing $J_{AX}$ alone gave no change above $10^{-9}$ at $90^\circ$, but up to 1.87 at $45^\circ$, against a full signal of 6.

## When absolute signs become visible

If the initial state is even under $T$, such as the two-spin order $\mathbf I_1\cdot\mathbf I_2$, the minus sign in $\rho'$ is missing. Reversing all couplings then inverts the signal, and its phase reveals the absolute sign.

Partial alignment adds dipolar terms $D_{ij}(2I_{iz}I_{jz}-I_{ix}I_{jx}-I_{iy}I_{jy})$, which are also even. The signal is unchanged if $J$ and $D$ are both reversed, but not in general if $J$ is reversed alone. A weakly coupled pair has splitting $|J+2D|$, so the sign of $J$ is measured relative to $D$. If $D$ is known in both sign and size, and $|J|$ is known from the isotropic spectrum, the splitting gives the sign of $J$. The sign of $D$ alone is not enough: $J=10$, $D=3$ Hz and $J=-10$, $D=13$ Hz both give 16 Hz.

Relaxation can do the same in an isotropic liquid, once it is no longer one common decay factor. The fluctuating dipolar coupling is even under $T$ and the fluctuating shift anisotropy is odd. Their cross-correlation gives the two lines of a doublet different widths, and these exchange when $J$ is reversed. Take an isolated $^{15}$N–$^1$H pair at 600 MHz, with bond length 1.02 Å and an axial anisotropy of $-160$ ppm along the bond. Redfield theory gives the nitrogen lines widths of about 0.05 and 0.11 Hz for a correlation time of 50 ps, and 0.4 and 4.7 Hz for 5 ns; without the anisotropy the two widths are equal. Where such differences are resolved and the anisotropy is known, they give the absolute sign.

Finite polarization has a similar effect. For a weakly coupled pair A and M with polarization $p$, the initial state is proportional to $(1+2pA_z)(1+2pM_z)$. After a pulse of angle $\beta$, A contributes $-2pA_y\sin\beta$, while the longitudinal part of the other factor is $1+2pM_z\cos\beta$. The A lines at $\nu_A+Jm_M$ thus have weights proportional to $1+2m_Mp\cos\beta$. Which line is stronger depends on the absolute sign of $J$.

For protons at 600 MHz and 298 K, $p=4.83\times10^{-5}$. A $45^\circ$ pulse gives an intensity difference of $2p\cos45^\circ=6.8\times10^{-5}$ of the mean. In an ordinary thermal spectrum this is a very small asymmetry, which is why the high-temperature result is a sound basis for dropping half the sign patterns, provided the lines show no differential broadening of the kind described above. For strongly polarized samples it is not, unless the spectrum is taken from equilibrium with a single exact $90^\circ$ pulse on all spins. Each spin ½ then contributes a factor $1-2p\,I_{iy}$. A product of an even number of $I_{iy}$ changes $F_z$ only by even amounts. Free evolution preserves this property, and $F_+$, which changes $F_z$ by one, detects nothing. Only products of an odd number of $I_{iy}$ give a signal, and these are odd under $T$. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Random sequence, largest change of any spin component (no unit)
 all J reversed: below 1e-10 is True
 one J reversed: 1.285
 all J reversed, dipolar kept: 0.974
ABC: shifts (Hz) [ 0. 10. 22.]  |J| AB, AC, BC (Hz) [7.0, 4.0, 6.0]
signs AB AC BC | strongest line (Hz), weight | rms change
 + + + | 9.9065, 2.2390 | 0.00000
 + + - | 9.8186, 1.8915 | 0.37432
 + - + | 9.7673, 1.6780 | 0.38744
 + - - | 9.8338, 1.9583 | 0.28398
 - + + | 9.8338, 1.9583 | 0.28398
 - + - | 9.7673, 1.6780 | 0.38744
 - - + | 9.8186, 1.8915 | 0.37432
 - - - | 9.9065, 2.2390 | 0.00000
AC sign reversed, shifts multiplied by a factor: rms change
 factor 1: 3.874e-01
 factor 20: 3.383e-03
 factor 200: 3.301e-05
 ratio factor 20 to factor 200: 102.5
ABX: nu_A 10.0, nu_B 0.0, J_AB 8.0, J_AX 9.0 Hz
 J_BX +3 Hz, m_X +0.5: lines (Hz) -3.632 4.368 11.632 19.632
   weights 0.476 1.524 1.524 0.476
 J_BX +3 Hz, m_X -0.5: lines (Hz) -7.315 0.685 3.315 11.315
   weights 0.247 1.753 1.753 0.247
 J_BX -3 Hz, m_X +0.5: lines (Hz) -6.444 1.556 11.444 19.444
   weights 0.553 1.447 1.447 0.553
 J_BX -3 Hz, m_X -0.5: lines (Hz) -4.972 3.028 3.972 11.972
   weights 0.106 1.894 1.894 0.106
 rms change on reversing J_BX alone: 0.3999
AMX: J_AM 4.0, J_AX 10.0, |J_MX| 80.0 Hz
 rf amplitude 15.0 Hz, placed 40.0 Hz above nu_M
 J_MX +80: A half at +5.0 Hz, splitting 0.000 Hz
 J_MX +80: A half at -5.0 Hz, splitting 3.931 Hz
 J_MX -80: A half at +5.0 Hz, splitting 3.931 Hz
 J_MX -80: A half at -5.0 Hz, splitting 0.000 Hz
Two-pulse correlation, J_AX reversed alone: largest change
 mixing 90 deg: below 1e-9 is True
 mixing 45 deg: 1.871 (full signal 6)
Protons at 600 MHz and 298 K
 polarization p: 4.831e-05
 AX doublet asymmetry, 45 deg pulse: 6.833e-05
 (intensity difference divided by mean intensity)
```
